# Why zinc-blende (001) films relax unequally along [110] and [1-10]: a program that tests the result

```python
# RESULT UNDER TEST: in a zinc-blende film on (001) the elastic driving force
# is equal for misfit lines along [110] and [1-10], but their cores end on
# different species. Unequal core mobility gives a transient strain asymmetry.
# u=[110]/sqrt2, v=[1-10]/sqrt2. "alpha" lines run along v and relax strain
# along u; "beta" lines run along u and relax strain along v.
# Compression is positive. Units: nm, GPa, s, K, eV; GPa nm^2 = nN = 1e-9 J/m.
# pu, pv: strain relaxed along u, v. A, B: direct and cross film moduli.
import numpy as np
from itertools import product
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

kB = sc.k / sc.e
eV_per_nm = sc.e / 1e-9 / 1e-9          # one eV/nm expressed in nN
a = 0.565
b = a / np.sqrt(2)
b_edge = b / 2
c11, c12, c44 = 120.0, 54.0, 60.0
misfit, h = 0.005, 100.0
T_anneal, T_growth, growth_rate = 720.0, 570.0, 0.3
Q_alpha, Q_beta, Q_screw = 1.20, 1.35, 1.35
M0 = 3e12                             # nm/s per GPa
loops = 1e-7                          # half-loops per nm^2 in each array
hold = 120.0

I3 = np.eye(3)
z = I3[2]
u = np.array([1, 1, 0]) / np.sqrt(2)
v = np.array([1, -1, 0]) / np.sqrt(2)


def cubic_tensor(x11, x12, x44):
    C = (x12 * np.einsum('ij,kl->ijkl', I3, I3)
         + x44 * (np.einsum('ik,jl->ijkl', I3, I3)
                  + np.einsum('il,jk->ijkl', I3, I3)))
    for i in range(3):
        C[i, i, i, i] += x11 - x12 - 2 * x44
    return C


C = cubic_tensor(c11, c12, c44)

# Symmetry: elasticity has the fourfold turn, the two-species crystal has not.
R = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1.0]])
assert np.allclose(np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, C), C)
offset = np.ones(3) / 4


def is_fcc_vector(w):
    return np.allclose(2 * w, np.round(2 * w)) and np.isclose(
        w.sum(), np.round(w.sum()))


assert not is_fcc_vector(R @ offset - offset)
assert is_fcc_vector(np.diag([1, 1, -1]) @ R @ offset - offset)
assert is_fcc_vector(R @ offset + offset)   # turn with exchange of species

# Core termination from explicit atomic layers of the crystal.
sites = [np.array(s) / 2 for s in product(range(-3, 4), repeat=3)
         if sum(s) % 2 == 0]


def narrow_gap_species(normal):
    layers = set()
    for s in sites:
        for name, pos in (('III', s), ('V', s + offset)):
            height = round(float(pos @ normal), 6)
            if abs(height) < 1.0:
                layers.add((height, name))
    layers = sorted(layers)
    gaps = [q[0] - p[0] for p, q in zip(layers, layers[1:])]
    pairs = {(p[1], q[1]) for p, q, g in zip(layers, layers[1:], gaps)
             if g < min(gaps) + 1e-4}
    assert len(pairs) == 1
    return pairs.pop()


directions = [np.array(d) / np.sqrt(2) for d in product((-1, 0, 1), repeat=3)
              if np.dot(d, d) == 2]
systems = []
core_end = {}
for raw in ((1, 1, 1), (-1, -1, 1), (1, -1, 1), (-1, 1, 1)):
    n = np.array(raw) / np.sqrt(3)
    line = np.cross(n, z)
    line /= np.linalg.norm(line)
    array = 'alpha' if abs(line @ v) > 0.99 else 'beta'
    lower, upper = narrow_gap_species(n)
    assert (lower, upper) == (('V', 'III') if array == 'alpha'
                              else ('III', 'V'))
    core_end[array] = (lower, upper)
    inplane = [d for d in directions if abs(d @ n) < 1e-9]
    for burgers in [d for d in inplane if d[2] > 0.1]:
        systems.append((array, n, line, burgers, inplane))
assert len(systems) == 8


# Line-energy factor K in W = K ln(R/r0), by the angular-integral formalism.
def energy_factor(tensor, line, bvec):
    e1 = np.cross(line, [0.31, 0.52, 0.79])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(line, e1)
    total = np.zeros((3, 3))
    count = 180
    for w in 2 * np.pi * np.arange(count) / count:
        m = np.cos(w) * e1 + np.sin(w) * e2
        q = -np.sin(w) * e1 + np.cos(w) * e2
        mm, mq, qm, qq = [np.einsum('i,ijkl,l->jk', x, tensor, y)
                          for x, y in ((m, m), (m, q), (q, m), (q, q))]
        total += mm - mq @ np.linalg.solve(qq, qm)
    return bvec @ total @ bvec / (4 * np.pi * count)


mu, lam = 40.0, 35.0
nu = lam / (2 * (lam + mu))
iso = cubic_tensor(lam + 2 * mu, lam, mu)
iso_K = energy_factor(iso, systems[0][2], systems[0][3])
assert np.isclose(iso_K, mu / (4 * np.pi) * (0.25 + 0.75 / (1 - nu)))
factors = [energy_factor(C, s[2], b * s[3]) for s in systems]
assert np.allclose(factors, factors[0], rtol=1e-8)
K = factors[0]


def line_energy(thickness):
    return K * np.log(4 * thickness / b)


# Film stress from the full elastic tensor with a stress-free surface.
def film_stress(eu, ev):
    flat = eu * np.outer(u, u) + ev * np.outer(v, v)
    s_flat = np.einsum('ijkl,kl->ij', C, flat)
    s_z = np.einsum('ijkl,kl->ij', C, np.outer(z, z))
    return s_flat - s_z * s_flat[2, 2] / s_z[2, 2]


unit = film_stress(1.0, 0.0)
A, B = u @ unit @ u, v @ unit @ v
assert np.isclose(A, (c11 + c12 + 2 * c44) / 2 - c12**2 / c11)
assert np.isclose(B, (c11 + c12 - 2 * c44) / 2 - c12**2 / c11)


def film_energy(pu, pv):
    eu, ev = misfit - pu, misfit - pv
    s = film_stress(eu, ev)
    return h * (eu * (u @ s @ u) + ev * (v @ s @ v)) / 2


pu0, pv0, dp = 0.002, 0.0007, 1e-6
test_stress = film_stress(misfit - pu0, misfit - pv0)
release = {
    'alpha': -(film_energy(pu0 + dp, pv0) - film_energy(pu0 - dp, pv0))
    / (2 * dp) * b_edge,
    'beta': -(film_energy(pu0, pv0 + dp) - film_energy(pu0, pv0 - dp))
    / (2 * dp) * b_edge}

# Peach-Koehler work on both threads, and the character of each thread.
for array, n, line, burgers, inplane in systems:
    threads = [d for d in inplane if abs(d[2]) > 0.1
               and abs(d @ line - 0.5) < 1e-9]
    assert len(threads) == 2
    screw_count = 0
    base_sign = np.sign(np.cross(burgers, line) @ n)
    for d in threads:
        force = np.cross(test_stress @ (b * burgers), d)
        work = abs(force @ line) * h / abs(d[2])
        assert np.isclose(work, release[array], rtol=1e-6)
        if abs(abs(d @ burgers) - 1) < 1e-9:
            screw_count += 1
        else:
            assert np.isclose(abs(d @ burgers), 0.5)
            assert np.sign(np.cross(burgers, d) @ n) == base_sign
    assert screw_count == 1
    shear = abs(n @ test_stress @ burgers)
    normal = u if array == 'alpha' else v
    assert np.isclose(shear, normal @ test_stress @ normal / np.sqrt(6))


# Kinetics: each loop has one 60-degree end and one screw end.
def mobility(Q, T):
    return M0 * np.exp(-Q / (kB * T))


def rate_constants(T):
    common = b_edge * loops * 2 / np.sqrt(3) / np.sqrt(6)
    return [common * (mobility(Q, T) + mobility(Q_screw, T))
            for Q in (Q_alpha, Q_beta)]


# A negative excess stress shortens existing lines when retreat is allowed;
# it does nothing where no misfit line exists yet.
def evolve(T, end, cross, thickness=lambda t: h, retreat=True):
    ku, kv = rate_constants(T)

    def drive(excess, relaxed):
        if excess > 0 or (retreat and relaxed > 0):
            return excess
        return 0.0

    def rhs(t, p):
        d = thickness(t)
        back = line_energy(d) / (b_edge * d)
        eu, ev = misfit - p[0], misfit - p[1]
        return [ku * drive(A * eu + cross * ev - back, p[0]),
                kv * drive(A * ev + cross * eu - back, p[1])]
    sol = solve_ivp(rhs, (0, end), [0, 0], method='LSODA', rtol=1e-8,
                    atol=1e-12, dense_output=True, max_step=end / 100)
    assert sol.success
    return sol.sol


W = line_energy(h)
s_start = (A + B) * misfit
s_eq = W / (b_edge * h)
g0 = s_start - s_eq
ku, kv = rate_constants(T_anneal)
r = ku / kv
path = evolve(T_anneal, 7200, B)
times = np.linspace(0, 3600, 7201)
gap = path(times)[0] - path(times)[1]
peak, t_peak = gap.max(), times[gap.argmax()]


def peak_formula(ratio):
    return g0 / A * (ratio**(-1 / (ratio - 1))
                     - ratio**(-ratio / (ratio - 1)))


peak_simple = peak_formula(r)
t_simple = np.log(r) / (A * (ku - kv))
# The simple law drops B, which is a few percent of A.
assert abs(peak_simple / peak - 1) < 0.05
assert abs(t_simple / t_peak - 1) < 0.08
uncoupled = evolve(T_anneal, 600, 0.0)
for t in (30.0, 150.0, 500.0):
    closed = [(misfit - s_eq / A) * (1 - np.exp(-A * k * t))
              for k in (ku, kv)]
    assert np.allclose(uncoupled(t), closed, rtol=1e-5)
late = path(7200)
assert np.allclose(late, g0 / (A + B), rtol=1e-3)
# Without retreat the early excess of the fast array stays, but is bounded.
stuck = evolve(T_anneal, 7200, B, retreat=False)(7200)
stuck_gap = stuck[0] - stuck[1]
assert 0 < stuck_gap < B / A * g0 / A

p_hold = path(hold)
s_hold = [A * (misfit - p_hold[0]) + B * (misfit - p_hold[1]),
          A * (misfit - p_hold[1]) + B * (misfit - p_hold[0])]
h_crit = brentq(lambda d: s_start * b_edge * d - line_energy(d), 5, h)

# Rough figures for neglected effects. W_neighbour only cuts off the logarithm
# at the line spacing; for evenly spaced lines it misses most of the drop in
# the force opposing a new line. s_block assumes that a crossing line leaves
# half the film to pass through, which overstates blocking.
t_grow = (h - 1) / growth_rate
grown = evolve(T_growth, t_grow, B, lambda t: 1 + growth_rate * t)(t_grow)
tilt = np.radians(2.0)
z_tilt = np.cos(tilt) * z + np.sin(tilt) * u
change = {name: np.array([abs((s[1] @ z_tilt) * (s[3] @ z_tilt)) * np.sqrt(6)
                          - 1 for s in systems if s[0] == name])
          for name in ('alpha', 'beta')}
core_diff = 0.5                        # eV/nm, assumed allowance
core_strain = core_diff * eV_per_nm / (b_edge * h * (A - B))
core_needed = peak * (A - B) * b_edge * h / eV_per_nm
spacing = b_edge / p_hold[0]
W_neighbour = K * np.log(4 * min(spacing, h) / b)
s_block = line_energy(h / 2) / (b_edge * h / 2)
line_per_loop = p_hold[0] / b_edge / loops

print(f"lattice constant {a:.3f} nm; Burgers length {b:.4f} nm")
print(f"edge part in the interface {b_edge:.4f} nm")
print(f"C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"mismatch {100*misfit:.2f} %; thickness {h:.0f} nm")
print(f"anneal temperature {T_anneal:.0f} K; hold {hold:.0f} s")
print(f"Q alpha, beta, screw: {Q_alpha}, {Q_beta}, {Q_screw} eV")
print(f"mobility prefactor {M0*1e-9:.0f} m/s per GPa")
print(f"half-loops per array {loops*1e14:.1e} per cm2")
for name, direction in (('alpha', '[1-10]'), ('beta', '[110]')):
    print(f"line {direction}: compression ends on {core_end[name][0]},"
          f" tension on {core_end[name][1]}")
print(f"film moduli A = {A:.1f} GPa, B = {B:.1f} GPa, B/A = {B/A:.3f}")
print(f"line-energy factor K, both arrays: {K/eV_per_nm:.2f} eV/nm")
print(f"line energy W at full thickness: {W/eV_per_nm:.1f} eV/nm")
print(f"critical thickness {h_crit:.1f} nm")
print(f"starting stress, both directions: {s_start:.3f} GPa")
print(f"equilibrium stress {s_eq:.3f} GPa; excess {g0:.3f} GPa")
print(f"starting excess shear stress {1000*g0/np.sqrt(6):.0f} MPa")
for name, Q in (('alpha', Q_alpha), ('beta', Q_beta), ('screw', Q_screw)):
    speed = mobility(Q, T_anneal) * g0 / np.sqrt(6) / 1000
    print(f"starting normal speed, {name}: {speed:.3f} um/s")
core_ratio = mobility(Q_alpha, T_anneal) / mobility(Q_beta, T_anneal)
print(f"alpha/beta core speed ratio {core_ratio:.1f}")
print(f"array rate ratio r, screw ends included: {r:.2f}")
print(f"decay times along u, v: {1/(A*ku):.0f}, {1/(A*kv):.0f} s")
print(f"relaxed strain at hold, along [110]: {100*p_hold[0]:.3f} %")
print(f"relaxed strain at hold, along [1-10]: {100*p_hold[1]:.3f} %")
print(f"relaxed fractions of mismatch: {100*p_hold[0]/misfit:.0f} %,"
      f" {100*p_hold[1]/misfit:.0f} %")
print(f"stress at hold along u, v: {s_hold[0]:.3f}, {s_hold[1]:.3f} GPa")
print(f"peak strain difference, full model: {100*peak:.3f} %")
print(f"peak strain difference, simple law: {100*peak_simple:.3f} %")
print(f"time of peak, full and simple: {t_peak:.0f}, {t_simple:.0f} s")
print(f"relaxed strains at 7200 s: {100*late[0]:.4f}, {100*late[1]:.4f} %")
print(f"late strain difference without retreat: {100*stuck_gap:.4f} %")
print(f"core-energy difference needed for peak: {core_needed:.1f} eV/nm")
print(f"assumed core-energy difference {core_diff:.1f} eV/nm")
print(f"  its equilibrium strain difference: {100*core_strain:.4f} %")
print(f"growth at {T_growth:.0f} K and {growth_rate:.1f} nm/s:"
      f" relaxed u, v {100*grown[0]:.4f}, {100*grown[1]:.4f} %")
for name in change:
    print(f"2 deg miscut, {name} shear change: largest"
          f" {100*abs(change[name]).max():.2f} %,"
          f" mean {100*change[name].mean():.2f} %")
print(f"alpha line spacing at hold {spacing:.0f} nm")
print(f"  line energy with that cutoff {W_neighbour/eV_per_nm:.1f} eV/nm")
print(f"mean alpha line length per loop {line_per_loop/1000:.0f} um")
print(f"stress to pass in half the film {s_block:.3f} GPa")
print(f"peak difference with half as many beta loops:"
      f" {100*peak_formula(2*r):.3f} %")
for T in (620.0, 820.0):
    k1, k2 = rate_constants(T)
    print(f"array rate ratio at {T:.0f} K: {k1/k2:.2f}")
print("all good")
```

Running it gives:

```
lattice constant 0.565 nm; Burgers length 0.3995 nm
edge part in the interface 0.1998 nm
C11, C12, C44: 120, 54, 60 GPa
mismatch 0.50 %; thickness 100 nm
anneal temperature 720 K; hold 120 s
Q alpha, beta, screw: 1.2, 1.35, 1.35 eV
mobility prefactor 3000 m/s per GPa
half-loops per array 1.0e+07 per cm2
line [1-10]: compression ends on V, tension on III
line [110]: compression ends on III, tension on V
film moduli A = 122.7 GPa, B = 2.7 GPa, B/A = 0.022
line-energy factor K, both arrays: 4.61 eV/nm
line energy W at full thickness: 31.8 eV/nm
critical thickness 34.4 nm
starting stress, both directions: 0.627 GPa
equilibrium stress 0.255 GPa; excess 0.372 GPa
starting excess shear stress 152 MPa
starting normal speed, alpha: 1.814 um/s
starting normal speed, beta: 0.162 um/s
starting normal speed, screw: 0.162 um/s
alpha/beta core speed ratio 11.2
array rate ratio r, screw ends included: 6.11
decay times along u, v: 66, 406 s
relaxed strain at hold, along [110]: 0.252 %
relaxed strain at hold, along [1-10]: 0.077 %
relaxed fractions of mismatch: 50 %, 15 %
stress at hold along u, v: 0.315, 0.526 GPa
peak strain difference, full model: 0.178 %
peak strain difference, simple law: 0.178 %
time of peak, full and simple: 144, 144 s
relaxed strains at 7200 s: 0.2964, 0.2964 %
late strain difference without retreat: 0.0023 %
core-energy difference needed for peak: 26.6 eV/nm
assumed core-energy difference 0.5 eV/nm
  its equilibrium strain difference: 0.0033 %
growth at 570 K and 0.3 nm/s: relaxed u, v 0.0038, 0.0003 %
2 deg miscut, alpha shear change: largest 2.71 %, mean -0.24 %
2 deg miscut, beta shear change: largest 2.59 %, mean -0.12 %
alpha line spacing at hold 79 nm
  line energy with that cutoff 30.8 eV/nm
mean alpha line length per loop 126 um
stress to pass in half the film 0.459 GPa
peak difference with half as many beta loops: 0.223 %
array rate ratio at 620 K: 8.78
array rate ratio at 820 K: 4.68
all good
```
